# Gamma and L confinement in a germanium (001) quantum well: a numerical check

```python
"""Gamma and L confinement in an unstrained Ge (001) quantum well.

Result under test, for hard walls a distance W apart and parabolic bands:
  separation(W) = separation(bulk) + hbar^2 pi^2/(2 W^2) (1/m_gamma - 1/m_z)
  1/m_z = (1/m_l + 2/m_t)/3 for each of the four L valleys
m_gamma: zone-centre mass; m_l, m_t: longitudinal and transverse L masses.
Masses are in free-electron masses, lengths in nm, energies in eV.
Finite differences test the levels; further estimates size neglected effects.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

KIN = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/2m0, eV nm^2

# Rough room-temperature germanium parameters
width = 10.0
m_gamma, m_l, m_t = 0.040, 1.6, 0.080
gap_gamma, gap_l = 0.80, 0.66
# Rough parameters used only to size neglected effects
barrier_gamma, barrier_l = 0.40, 0.10
direct_gap_at_l = 2.0
lattice = 0.566
delta_above_l, m_delta = 0.19, 0.95
temperature = 300.0


def hard_wall(mass):
    return KIN * np.pi**2 / (mass * width**2)


def grid_level(potential, step, mass):
    """Lowest level of the one-band Hamiltonian on a grid."""
    hop = KIN / (mass * step**2)
    diagonal = 2 * hop + potential
    off = -hop * np.ones(len(potential) - 1)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def two_band_grid_level(potential, step):
    """Lowest conduction level above the edge; bands on staggered grids."""
    count = len(potential)
    diagonal = np.zeros(2 * count + 1)
    diagonal[1::2] = gap_gamma + potential
    coupling = np.sqrt(gap_gamma * KIN / m_gamma) / step
    off = coupling * np.ones(2 * count)
    levels = eigh_tridiagonal(diagonal, off, eigvals_only=True, select='v',
                              select_range=(gap_gamma, gap_gamma + 0.4))
    return levels.min() - gap_gamma


def finite_well(mass, barrier, alpha):
    """Even ground state; mass grows with energy as mass*(1 + alpha*e)."""
    def mismatch(e):
        k = np.sqrt(mass * (1 + alpha * e) * e / KIN)
        return k * width / 2 - np.arctan(np.sqrt((barrier - e) / e))
    return brentq(mismatch, 1e-10, barrier - 1e-10, xtol=1e-13)


def stepped_potential(barrier, points_in_well):
    side = barrier * np.ones(3 * points_in_well // 2)
    return np.concatenate([side, np.zeros(points_in_well), side])


# Ideal levels
m_z = 3 / (1 / m_l + 2 / m_t)
e_gamma, e_l = hard_wall(m_gamma), hard_wall(m_z)
increase = e_gamma - e_l
bulk_separation = gap_gamma - gap_l
separation = bulk_separation + increase

# Mass along z from inversion of the full mass tensor of each valley
for axis in ([1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]):
    n = np.array(axis) / np.sqrt(3)
    tensor = m_t * np.eye(3) + (m_l - m_t) * np.outer(n, n)
    assert abs(np.linalg.inv(tensor)[2, 2] * m_z - 1) < 1e-12

# Hard-wall levels from finite differences
points = 399
step = width / (points + 1)
flat = np.zeros(points)
grid_gamma = grid_level(flat, step, m_gamma)
grid_l = grid_level(flat, step, m_z)
assert abs(grid_gamma / e_gamma - 1) < 1e-4
assert abs(grid_l / e_l - 1) < 1e-4
fine_gamma = grid_level(np.zeros(2 * points + 1), step / 2, m_gamma)
shift_hard = fine_gamma - grid_gamma

# The sign condition: a Gamma mass above m_z would reduce the separation
assert grid_gamma - grid_l > 0
assert grid_level(flat, step, 1.5 * m_z) - grid_l < 0

# Tilted L ellipsoid with its cross terms, at several in-plane wave vectors
n = np.ones(3) / np.sqrt(3)
mass_tensor = m_t * np.eye(3) + (m_l - m_t) * np.outer(n, n)
inverse = np.linalg.inv(mass_tensor)
for k_plane in (np.zeros(2), np.array([0.2, 0.1]), np.array([-0.1, 0.15])):
    cross = inverse[2, :2] @ k_plane
    diagonal = 2 * inverse[2, 2] / step**2 + k_plane @ inverse[:2, :2] @ k_plane
    upper = -inverse[2, 2] / step**2 - 1j * cross / step
    ham = KIN * (diagonal * np.eye(points) + upper * np.eye(points, k=1)
                 + np.conj(upper) * np.eye(points, k=-1))
    lowest = np.linalg.eigvalsh(ham)[0]
    in_plane = KIN * k_plane @ np.linalg.inv(mass_tensor[:2, :2]) @ k_plane
    assert abs(lowest - e_l - in_plane) < 1e-5
assert np.linalg.eigvalsh(np.linalg.inv(mass_tensor[:2, :2])).min() > 0

# Gamma nonparabolicity with hard walls
alpha = 1 / gap_gamma
e_gamma_np = (np.sqrt(1 + 4 * alpha * e_gamma) - 1) / (2 * alpha)
assert abs(two_band_grid_level(flat, step) - e_gamma_np) < 1e-5

# Finite barriers; tolerance allows for the grid error at the abrupt steps
e_gamma_fin = finite_well(m_gamma, barrier_gamma, 0.0)
e_gamma_both = finite_well(m_gamma, barrier_gamma, alpha)
e_l_fin = finite_well(m_z, barrier_l, 0.0)
inside = 200
h = width / inside
pot_gamma = stepped_potential(barrier_gamma, inside)
pot_l = stepped_potential(barrier_l, inside)
grid_both = two_band_grid_level(pot_gamma, h)
assert abs(grid_level(pot_gamma, h, m_gamma) - e_gamma_fin) < 1e-4
assert abs(grid_both - e_gamma_both) < 1e-4
assert abs(grid_level(pot_l, h, m_z) - e_l_fin) < 1e-4
fine_both = two_band_grid_level(stepped_potential(barrier_gamma, 2 * inside), h / 2)
shift_finite = fine_both - grid_both
increase_np = e_gamma_np - e_l
increase_fin = e_gamma_fin - e_l_fin
increase_both = e_gamma_both - e_l_fin
assert min(increase_np, increase_fin, increase_both) > 0

# Scale estimates of smaller effects, and the thermal comparison
l_nonparabolic = e_l**2 / direct_gap_at_l
valley_mixing = 2 * e_l * (lattice / 2) / width
thermal = const.k * temperature / const.e
# Delta level for hard walls only: unstrained Ge-rich SiGe barriers would not
# confine Delta, whose lowest states would then lie far below the Gamma level
delta_level = delta_above_l + hard_wall(m_delta)


def show(label, value, unit, digits=1):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough germanium values)")
show("Well width", width, "nm")
show("Gamma mass", m_gamma, "m0", 3)
show("L longitudinal mass", m_l, "m0", 2)
show("L transverse mass", m_t, "m0", 3)
show("Bulk Gamma gap", gap_gamma, "eV", 2)
show("Bulk L gap", gap_l, "eV", 2)
print("IDEAL WELL")
show("hbar^2/(2 m0)", KIN, "eV nm^2", 5)
show("Wave number pi/W", np.pi / width, "1/nm", 4)
show("Level for mass m0", 1e3 * hard_wall(1.0), "meV", 3)
show("L mass along [001]", m_z, "m0", 4)
show("Gamma confinement energy", 1e3 * e_gamma, "meV")
show("L confinement energy", 1e3 * e_l, "meV")
show("Bulk Gamma-L separation", 1e3 * bulk_separation, "meV")
show("Increase of separation", 1e3 * increase, "meV")
show("Confined Gamma-L separation", 1e3 * separation, "meV")
show("Confined Gamma-L separation", separation, "eV", 3)
show("Grid shift, Gamma level, step halved", 1e3 * shift_hard, "meV", 5)
print("NEGLECTED EFFECTS")
show("Gamma level, nonparabolic, hard walls", 1e3 * e_gamma_np, "meV")
show("Increase, nonparabolic, hard walls", 1e3 * increase_np, "meV")
show("Rough Gamma barrier", barrier_gamma, "eV", 2)
show("Rough L barrier", barrier_l, "eV", 2)
show("Gamma level, finite barrier, parabolic", 1e3 * e_gamma_fin, "meV")
show("L level, finite barrier", 1e3 * e_l_fin, "meV")
show("Increase, finite barriers, parabolic", 1e3 * increase_fin, "meV")
show("Gamma level, finite and nonparabolic", 1e3 * e_gamma_both, "meV")
show("Increase, finite and nonparabolic", 1e3 * increase_both, "meV")
show("Separation, finite and nonparabolic",
     1e3 * (bulk_separation + increase_both), "meV")
show("Grid shift, finite two-band, step halved", 1e3 * shift_finite, "meV", 5)
show("Rough direct gap at L", direct_gap_at_l, "eV")
show("L nonparabolicity scale", 1e3 * l_nonparabolic, "meV")
show("Rough lattice constant", lattice, "nm", 3)
show("L valley-mixing scale", 1e3 * valley_mixing, "meV")
show("Temperature", temperature, "K", 0)
show("Thermal energy", 1e3 * thermal, "meV")
show("Boltzmann factor of ideal increase", np.exp(-increase / thermal), "", 3)
show("Boltzmann factor, finite and nonparabolic",
     np.exp(-increase_both / thermal), "", 3)
print("THIRD SET OF VALLEYS (heights above bulk L edge)")
show("Rough bulk Delta edge", 1e3 * delta_above_l, "meV", 0)
show("Rough Delta longitudinal mass", m_delta, "m0", 2)
show("Delta level, hard walls (Ge-rich SiGe would not confine it)", 1e3 * delta_level, "meV", 0)
show("Gamma level, ideal", 1e3 * (bulk_separation + e_gamma), "meV", 0)
show("Gamma level, finite and nonparabolic",
     1e3 * (bulk_separation + e_gamma_both), "meV", 0)
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (rough germanium values)
Well width: 10.0 nm
Gamma mass: 0.040 m0
L longitudinal mass: 1.60 m0
L transverse mass: 0.080 m0
Bulk Gamma gap: 0.80 eV
Bulk L gap: 0.66 eV
IDEAL WELL
hbar^2/(2 m0): 0.03810 eV nm^2
Wave number pi/W: 0.3142 1/nm
Level for mass m0: 3.760 meV
L mass along [001]: 0.1171 m0
Gamma confinement energy: 94.0 meV
L confinement energy: 32.1 meV
Bulk Gamma-L separation: 140.0 meV
Increase of separation: 61.9 meV
Confined Gamma-L separation: 201.9 meV
Confined Gamma-L separation: 0.202 eV
Grid shift, Gamma level, step halved: 0.00036 meV
NEGLECTED EFFECTS
Gamma level, nonparabolic, hard walls: 85.0 meV
Increase, nonparabolic, hard walls: 52.9 meV
Rough Gamma barrier: 0.40 eV
Rough L barrier: 0.10 eV
Gamma level, finite barrier, parabolic: 54.3 meV
L level, finite barrier: 17.1 meV
Increase, finite barriers, parabolic: 37.2 meV
Gamma level, finite and nonparabolic: 51.8 meV
Increase, finite and nonparabolic: 34.7 meV
Separation, finite and nonparabolic: 174.7 meV
Grid shift, finite two-band, step halved: 0.00253 meV
Rough direct gap at L: 2.0 eV
L nonparabolicity scale: 0.5 meV
Rough lattice constant: 0.566 nm
L valley-mixing scale: 1.8 meV
Temperature: 300 K
Thermal energy: 25.9 meV
Boltzmann factor of ideal increase: 0.091
Boltzmann factor, finite and nonparabolic: 0.261
THIRD SET OF VALLEYS (heights above bulk L edge)
Rough bulk Delta edge: 190 meV
Rough Delta longitudinal mass: 0.95 m0
Delta level, hard walls (Ge-rich SiGe would not confine it): 194 meV
Gamma level, ideal: 234 meV
Gamma level, finite and nonparabolic: 192 meV
ALL CHECKS PASSED
```
